# Why phonon-assisted Auger recombination usually has the weaker temperature dependence

**Q:** A phonon-assisted process needs phonons, and their number grows with temperature. Why should phonon-assisted Auger recombination depend less on temperature than the direct process?

**A:** Because the phonon changes two things. Its occupation does add a temperature dependence, but its wavevector removes a restriction on the carriers, and in the direct process that restriction is usually the stronger source of temperature dependence.

Consider two conduction electrons and one heavy hole that recombine and leave one hot electron. The rate per volume is $R=Cn^2p$, where $n$ and $p$ are the electron and hole densities. I compare the exponents

$$s=\frac{d\ln C}{d\ln T}.$$

To begin with, the bands are parabolic and isotropic with masses $m_c$ and $m_h$, the carriers follow Boltzmann statistics, and the gap $E_g$ and the matrix elements are constant.

**Q:** What is the restriction in the direct process?

**A:** Let the electrons have wavevectors $\mathbf k_1,\mathbf k_2$ and the hole $\mathbf k_h$. The hole wavevector is minus that of the empty valence state, so conservation of crystal momentum gives the hot electron the wavevector

$$\mathbf Q=\mathbf k_1+\mathbf k_2+\mathbf k_h .$$

Its energy above the conduction-band edge must be $E_g+K$, where $K$ is the total kinetic energy of the three carriers. Hence

$$\frac{\hbar^2Q^2}{2m_c}=E_g+K. \tag{1}$$

The hot electron needs a large $Q$, which the three initial carriers must supply through their own motion. To find the cheapest way, put $M=2m_c+m_h$ and write each wavevector as $\mathbf k_i=(m_i/M)\mathbf Q+\boldsymbol\kappa_i$, with $\sum_i\boldsymbol\kappa_i=0$. The cross term in the kinetic energy is $(\hbar^2/M)\,\mathbf Q\cdot\sum_i\boldsymbol\kappa_i=0$, so

$$K=K_Q+K_{\rm rel},\qquad K_Q=\frac{\hbar^2Q^2}{2M},\qquad K_{\rm rel}=\sum_i\frac{\hbar^2\kappa_i^2}{2m_i}\ge0 .$$

Therefore $K\ge K_Q$. By (1), $K_Q=(m_c/M)(E_g+K)$, and so

$$K\left(1-\frac{m_c}{M}\right)\ge\frac{m_c}{M}E_g .$$

Multiplying by $M$ and using $M-m_c=m_c+m_h$ gives

$$K\ge E_a=aE_g,\qquad a=\frac{m_c}{m_c+m_h}. \tag{2}$$

Equality requires $\boldsymbol\kappa_i=0$, which means equal velocities for the three carriers.

**Q:** Does this threshold become a simple Boltzmann factor in $C$?

**A:** It does, with a power of temperature in front. For a constant matrix element, $C$ is proportional to the thermal average $D$ of the energy delta function. Since $\hbar^2Q^2/2m_c=(M/m_c)K_Q$ and $M/m_c-1=1/a$,

$$D=\left\langle\delta\!\left(\frac{K_Q}{a}-E_g-K_{\rm rel}\right)\right\rangle
=a\left\langle\delta\big(K_Q-a(E_g+K_{\rm rel})\big)\right\rangle .$$

$K_Q$ comes from three quadratic degrees of freedom and $K_{\rm rel}$ from six. Their normalised distributions are

$$P_Q=\frac{2}{\sqrt\pi}\frac{\sqrt{K_Q}}{(kT)^{3/2}}e^{-K_Q/kT},\qquad
P_{\rm rel}=\frac{K_{\rm rel}^2}{2(kT)^3}e^{-K_{\rm rel}/kT}.$$

The delta function fixes $K_Q$, leaving

$$D=\frac{2a}{\sqrt\pi(kT)^{3/2}}\int_0^\infty dK_{\rm rel}\,\frac{K_{\rm rel}^2}{2(kT)^3}\sqrt{a(E_g+K_{\rm rel})}\;e^{-[aE_g+(1+a)K_{\rm rel}]/kT}.$$

For $kT\ll E_g$ the square root is nearly $\sqrt{aE_g}$. The remaining integral is $(1+a)^{-3}$ times $e^{-aE_g/kT}$, because $\int_0^\infty y^2e^{-(1+a)y}dy=2/(1+a)^3$. Thus

$$D\simeq\frac{2a^{3/2}\sqrt{E_g}}{\sqrt\pi(1+a)^3}(kT)^{-3/2}e^{-E_a/kT},\qquad
s_{\rm dir}\simeq\frac{E_a}{kT}-\frac32. \tag{3}$$

The first term in the exponent is the growing supply of carriers that can meet the threshold. The second reflects the spreading of the thermal distribution over more states.

**Q:** If a phonon takes part, is momentum no longer conserved?

**A:** Total crystal momentum is still conserved, but the electronic part need not be. With a phonon of wavevector $\mathbf q$ and energy $\hbar\omega$, taken to be the same for every $\mathbf q$, the hot electron has

$$\mathbf k'=\mathbf Q\pm\mathbf q,\qquad \frac{\hbar^2k'^2}{2m_c}=E_g+K\pm\hbar\omega,$$

with the upper sign for absorption and the lower for emission. Every allowed $\mathbf q$ contributes. At fixed $\mathbf Q$, the sum over $\mathbf q$ is a sum over $\mathbf k'$ with a shifted origin, so it gives the density of final states:

$$\sum_{\mathbf q}\delta\!\left(\frac{\hbar^2|\mathbf Q\pm\mathbf q|^2}{2m_c}-E'\right)=\rho(E')\propto\sqrt{E'} . \tag{4}$$

$\mathbf Q$ has dropped out. Slow carriers can now take part, because the recombination energy supplies the hot electron's energy and the phonon supplies the missing wavevector. The activation energy disappears.

**Q:** Where does the phonon occupation enter?

**A:** The squared phonon matrix element is proportional to $N$ for absorption and to $N+1$ for emission, with $N=1/(e^x-1)$ and $x=\hbar\omega/kT$. Hence

$$C_{\rm ph}\propto N\langle\rho(E_g+K+\hbar\omega)\rangle+(N+1)\langle\rho(E_g+K-\hbar\omega)\rangle .$$

When $kT$ and $\hbar\omega$ are small compared with $E_g$, both densities of states are close to $\rho(E_g)$, and

$$C_{\rm ph}\propto2N+1=\frac{e^x+1}{e^x-1}=\coth\frac x2 .$$

For the exponent, use $dx/d\ln T=-x$ and

$$\frac{d}{dx}\ln\coth\frac x2=-\frac{1}{2\sinh(x/2)\cosh(x/2)}=-\frac1{\sinh x}.$$

The two minus signs cancel:

$$s_{\rm ph}\simeq\frac{x}{\sinh x}\le1, \tag{5}$$

since $\sinh x\ge x$. At low temperature $2N+1\to1$: emission needs no thermal phonon, so the coefficient becomes constant. At high temperature $2N+1\to2kT/\hbar\omega$, a linear rise.

**Q:** Then what does "usually" mean?

**A:** Comparing (3) and (5), the direct process has the larger exponent when

$$\frac{E_a}{kT}>\frac32+\frac{x}{\sinh x}. \tag{6}$$

At this order $E_a>5kT/2$ is sufficient, whatever the phonon energy. A large gap and a not too small ratio $m_c/m_h$ favour it.

**Q:** Can you put in numbers for an optoelectronic material?

**A:** Take rough values for GaAs: $E_g=1.42$ eV, $m_c=0.067\,m_0$, $m_h=0.50\,m_0$ and $\hbar\omega=36$ meV. Then

$$a=\frac{0.067}{0.567}=0.118,\qquad E_a=0.118\times1.42\ \text{eV}=0.168\ \text{eV}.$$

At 300 K, $kT=25.85$ meV, so $E_a/kT=6.49$ and $s_{\rm dir}\simeq4.99$. An integration over the original carrier wavevectors, without the reduction to $K_Q$ and $K_{\rm rel}$, gives 5.01.

For the phonon, $x=36/25.85=1.39$ and $x/\sinh x=0.74$. Keeping the energy dependence of the final density of states raises the exponent to 0.78. This treats the phonon coupling as constant. The 36 meV phonon of GaAs is polar, and its unscreened squared coupling, proportional to $1/q^2$, would add about 0.05.

From 300 to 400 K, with the gap held fixed, $E_a/kT$ falls from 6.491 to 4.868 and $2N+1$ rises from 1.661 to 2.086:

$$\frac{C_{\rm dir}(400)}{C_{\rm dir}(300)}\simeq\left(\frac{300}{400}\right)^{3/2}e^{6.491-4.868}=3.29,$$

$$\frac{C_{\rm ph}(400)}{C_{\rm ph}(300)}\simeq\frac{2.086}{1.661}=1.26 .$$

The fuller averages give 3.32 and 1.27. These are relative changes; the absolute coefficients require the matrix elements.

**Q:** Can you separate the effect of momentum from that of occupation?

**A:** Hold $N$ at its 300 K value while the carriers' temperature varies. The phonon-assisted exponent drops from 0.78 to 0.04. The remainder comes from the final density of states: the mean of $K$ is $\tfrac92kT$, or 0.116 eV, and $\rho\propto\sqrt E$ contributes about $0.116/(2\times1.42)=0.04$. So relaxed momentum conservation removes the large direct exponent, and phonon occupation then puts back a modest one.

**Q:** Is there a case where the order reverses?

**A:** Keep the masses, the phonon energy and 300 K, and reduce the gap. Condition (6) becomes an equality at 0.49 eV. For a model gap of 0.40 eV the full averages give 0.40 for the direct exponent and 0.87 for the phonon-assisted one. The threshold is then less than $2kT$, so little activation is left to remove.

**Q:** You held the matrix elements constant. Is that safe for a second-order process?

**A:** Only as a first approximation. Consider the path in which the Coulomb interaction first puts the electron in a virtual state at $\mathbf Q$, and the phonon then moves it to $\mathbf k'$. The phonon has not yet been absorbed or emitted in the virtual state, so the energy denominator does not contain $\hbar\omega$:

$$\Delta=E_g+K-\frac{\hbar^2Q^2}{2m_c}=E_g+K_{\rm rel}-\frac{K_Q}{a}.$$

It vanishes where the direct process is allowed. With a broadening $\gamma$, the factor $1/(\Delta^2+\gamma^2)$ contains a peak of area $\pi/\gamma$. That peak describes a real direct event followed by phonon scattering, and counting it here would count the direct process twice. I therefore subtract $(\pi/\gamma)\delta(\Delta)$ and let $\gamma\to0$.

At 300 K the remaining average is 1.77 times $1/E_g^2$, and its own exponent is 0.38. Averaged together with the final density of states, it raises the phonon-assisted exponent to about 1.15. The bound of one in (5) thus belongs to constant matrix elements, and to leading order in $kT/E_g$. The direct exponent remains much larger.

If the phonon instead scatters the hole first, the virtual hole has an energy near $(m_c/m_h)E_g\approx0.19$ eV. The denominator is then much smaller than $E_g$, so this path can carry more weight: with the same subtraction and equal constant numerators, about 46 times more at 300 K. Its exponent is about 1.3 at 200 and 300 K and falls to about 0.6 at 400 K, in each case well below the direct one.

The Coulomb factor also varies. Including a leading-order band overlap and simple Debye screening at $10^{18}$ cm$^{-3}$, while leaving out the denominator correction, changes the exponents to 6.03 for direct and 1.41 for the path through the virtual electron state. These values take electrons and holes at that density each, both screening classically, although the electrons are already degenerate there. The second value depends strongly on this choice: it falls to about 0.45 at $10^{17}$ cm$^{-3}$ and to about zero at $10^{16}$ cm$^{-3}$, while the direct one stays near 5.9. With Fermi statistics for the electrons, in both occupation and screening, the pair at $10^{18}$ cm$^{-3}$ becomes about 4.8 and 0.8. The order survives in these estimates.

**Q:** How far would a real GaAs emitter depart from your model?

**A:** The parameters are typical of bulk GaAs, which emits near 870 nm, but the parabolic band is poor for an electron 1.6 eV above the band edge. With the Kane form $E(1+\alpha E)=\hbar^2k^2/2m_c$ for the hot electron, $\alpha=0.613$ eV$^{-1}$, and the initial carriers still parabolic, the least $K$ satisfies

$$K\frac{M}{m_c}=(E_g+K)\,[1+\alpha(E_g+K)] .$$

This raises $E_a$ from 0.168 to 0.411 eV, or $15.9\,kT$ at 300 K. Within this form it is the largest shift among those estimated here, and it strengthens the direct dependence. But the form is itself an extrapolation for a hot electron at 1.8 eV: in the real band structure the lowest conduction band along [111] turns over near 1 eV. The value 0.411 eV therefore shows how sensitive the threshold is to the band shape; it is not the threshold of GaAs. The other changes, each made separately in the parabolic model, are smaller:

- A gap shrinking by 0.45 meV/K raises the direct exponent from 5.01 to 5.59.
- Fermi statistics for electrons at a fixed $10^{18}$ cm$^{-3}$ lower it to 4.20.
- A warped heavy-hole band (Luttinger parameters 6.98, 2.06, 2.93, with masses from $0.35\,m_0$ along [100] to $0.89\,m_0$ along [111]) puts the threshold in the heaviest direction, at 0.099 eV, and lowers it to about 3.2.

A competing process starts from two holes and one electron and leaves a hot hole in the split-off band. Its rate goes as $np^2$, so it has a coefficient of its own and is not part of $C$. With rough values of $0.17\,m_0$ for the split-off mass and 0.34 eV for the splitting, the threshold is 0.205 eV, so this process is also activated.

Satellite valleys, conduction-band anisotropy, the full phonon spectrum and interference between second-order paths are not included. They can alter both processes, so 5.0 and 0.8 are exponents of this model, not predictions for a particular device. The numerical check lists the values used.

**Q:** What would I see if both processes contribute to my measured coefficient?

**A:** For $C=C_{\rm dir}+C_{\rm ph}$, differentiation gives

$$s=\frac{C_{\rm dir}}{C}s_{\rm dir}+\frac{C_{\rm ph}}{C}s_{\rm ph},$$

an average weighted by the two contributions. On cooling, the direct part falls exponentially while the phonon-assisted part tends to a constant, so within the constant-matrix-element model the latter eventually dominates. A weak measured dependence is therefore compatible with phonon assistance, but does not prove it: by (3), a direct process with $E_a/kT$ near $3/2$ also varies weakly.

## Table of computed values

```
gap: 1.42 eV; phonon energy: 36 meV
masses mc, mh: 0.067, 0.50 m0
mass fraction a = mc/(mc+mh): 0.1182
direct activation energy, formula: 0.1678 eV
direct activation energy, minimisation: 0.1678 eV
hot electron at threshold: 1.588 eV, 1.67 nm^-1
zone boundary 2 pi/lattice constant: 11.1 nm^-1
T = 200 K: kT = 17.23 meV, Ea/kT = 9.736
  exp(-Ea/kT) = 5.912e-05
  N = 0.141, 2N+1 = 1.283
  direct delta average, carriers: 1.0373e-03 1/eV
  direct delta average, leading:  1.0208e-03 1/eV
T = 300 K: kT = 25.85 meV, Ea/kT = 6.491
  exp(-Ea/kT) = 1.518e-03
  N = 0.331, 2N+1 = 1.661
  direct delta average, carriers: 1.4607e-02 1/eV
  direct delta average, leading:  1.4264e-02 1/eV
T = 400 K: kT = 34.47 meV, Ea/kT = 4.868
  exp(-Ea/kT) = 7.689e-03
  N = 0.543, 2N+1 = 2.086
  direct delta average, carriers: 4.8437e-02 1/eV
  direct delta average, leading:  4.6940e-02 1/eV
phonon sum / density of states, Q=0: 0.9994
phonon sum / density of states, Q>0: 0.9994
direct exponent 300 K, carriers: 5.01
direct exponent 300 K, formula: 4.99
phonon exponent 300 K, full average: 0.78
phonon exponent 300 K, x/sinh x: 0.74
phonon exponent with N frozen: 0.038
direct C(400 K)/C(300 K), carriers: 3.32
direct C(400 K)/C(300 K), leading: 3.29
phonon C(400 K)/C(300 K), full: 1.273
phonon C(400 K)/C(300 K), 2N+1: 1.256
gap of equal exponents, same masses, 300 K: 0.49 eV
gap 0.40 eV: direct exponent 0.40, phonon 0.87
Kane nonparabolicity: 0.613 1/eV
nonparabolic Ea: 0.411 eV, Ea/kT = 15.9
phonon exponent from nonparabolic final states: +0.11
gap shrinkage: 0.45 meV/K; direct exponent 5.59
electron density for degeneracy: 1.0e+18 cm^-3
Fermi level: 1.62 kT; direct exponent 4.20
energy-denominator factor at 300 K: 1.77
energy-denominator change of phonon exponent: +0.38
with Coulomb vertex: direct exponent 6.03, phonon 1.41
split-off mass 0.17 m0, splitting 0.34 eV
activation energy with hot split-off hole: 0.205 eV
```
